# Safeguarded Newton method for the top-of-barrier ballistic transistor model, part 3

The top-of-barrier transistor model shifts all bands \(E_n(k)\) by the potential energy \(U\), the unique root \(U^*\) of

\[
F(U)\equiv U-U_L-U_0\,[N(U)-N_0]=0,\qquad U_L=-q\sum_{i=G,D,S}\alpha_iV_i,\qquad U_0=\frac{q^2}{C_\Sigma}.
\]

\(N\) is the electron number per length, \(N_0\) its zero-bias value, \(q>0\) the elementary charge, \(C_\Sigma=C_G+C_D+C_S\), \(\alpha_i=C_i/C_\Sigma\). The node potential \(\phi=-U/q\) obeys \(\sum_iC_i(\phi-V_i)=-q(N-N_0)\). Units are eV, nm, V, aF/nm and µA. Further, \(c=U_L-U_0N_0\), \(G(U)=U-F(U)=c+U_0N(U)\), \(D=-dN/dU\), \(C_Q=q^2D\), \(\rho=C_Q/C_\Sigma\), \(F'=1+\rho\); \(\rho^*,\rho_c\) are values at \(U^*,c\). \(U^*\) lies between \(U\) and \(G(U)\), and in \([c,c+U_0N_{\max}]\); \(|U-U^*|\le|F(U)|\).

Right-movers carry \(f_1=f(E+U-\mu_1)\), left-movers \(f_2=f(E+U-\mu_2)\), with Fermi function \(f\), \(\mu_1=E_F-qV_S\), \(\mu_2=E_F-qV_D\).

The solver starts from \(U_L\) and \(G(U_L)\). Each pass tries Newton from the bracket end with smaller residual \(r\), accepts an interior point with \(|F|\le r/2\), otherwise bisects, until \(r\le\tau\). With initial \(r_0\) and width \(w_0\),

\[
\text{passes}\le\lceil\log_2(r_0/\tau)\rceil+\lceil\log_2(Lw_0/\tau)\rceil ,
\]
\[
L\equiv1+\frac{U_0N_{\max}}{4kT},\qquad\tfrac12|F''|\le K\equiv\frac{U_0N_{\max}}{12\sqrt3\,(kT)^2}.
\]

Steps from errors \(|e|\le1/(2KL)\) are accepted; \(e'/e^2\to F''(U^*)/2F'(U^*)\).

Substitution \(U\leftarrow G(U)\) two-cycles if \(\rho^*>1\), converges locally if \(\rho^*<1\). For the \(T=0\) square-root law \(N=A\sqrt{\mu-U}\), \(s^2=\mu-c\), plain Newton with \(\rho_c>1\) cycles between \(c\) and \(y\):

\[
y-\mu=s^2\,\frac{2\rho_c-(1+\rho_c)}{1+\rho_c}=s^2\,\frac{\rho_c-1}{\rho_c+1}.
\]

At small \(T>0\) it returns to \(y'\), \(y'-c\approx\rho_y(y-c+kT)\).

With \(M(E)\) right-moving modes, \(I=\frac{gq}{h}\int M(E)\,(f_1-f_2)\,dE\). The interval formula, slightly low, and sorting by sign of \(k\) give

\[
I\approx\frac{gq}{h}\,\frac12\sum_{n,j}\mathrm{sign}(E_{n,j+1}-E_{n,j})\,\big[\Phi(E_{n,j+1})-\Phi(E_{n,j})\big],
\]
\[
I_k=\frac{gq}{h}\sum_n\big[\Phi(E_n(\pi/a))-\Phi(E_n(0))\big],
\]
\[
\Phi(E)=kT\left[\ln\big(1+e^{(\mu_2-U-E)/kT}\big)-\ln\big(1+e^{(\mu_1-U-E)/kT}\big)\right].
\]

With \(D_2\) the drain part of \(D\),

\[
\frac{dU^*}{dV_G}=-\frac{q\alpha_G}{1+\rho},\qquad\frac{dU^*}{dV_D}=-\frac{q(\alpha_D+U_0D_2)}{1+\rho}.
\]

The swing approaches \(\ln10\;kT/(q\alpha_G)\) from above. Grid errors of \(N\) have envelope \(e^{-N_kad}\), \(d\) being the analyticity half-width in \(\mathrm{Im}\,k\).

The three-orbital wire has \(g=2\), \(a=0.5\) nm, \(N_k=2048\),

\[
H_{11}=2t(1-\cos ka),\quad H_{22}=e_2-2t_2\cos ka+2t_2'\cos2ka,\quad H_{33}=e_3+2t(1-\cos ka),
\]
\[
H_{12}=\gamma_{12},\quad H_{13}=\gamma_{13},\quad H_{23}=i\gamma_{23}\sin ka ,
\]

\(t,e_2,t_2,t_2',e_3=0.6,0.75,0.4,0.2,0.5\) and \(\gamma_{12},\gamma_{13},\gamma_{23}=0.05,0.1,0.1\) eV. Energies start at the band bottom. Quartic roots in \(\cos ka\) give \(M\) and grid-free \(N\). Above \(0,0.16213,0.19749,0.28839,0.38156,0.54548\) eV, \(M=1,3,1,3,2,3\); \(0,0.38156,0.54548\) belong to \(k=0\).

**Electrostatics.** \(C_G,C_D,C_S=0.25,0.03,0.02\) aF/nm give \(C_\Sigma=0.30\) aF/nm, \(\alpha_G=0.83333\), \(\alpha_D=0.10000\), \(\alpha_S=0.06667\) and \(U_0=q^2/C_\Sigma=0.534059\) eV nm. With \(E_F=-0.100\) eV, \(T=300\) K (\(kT=0.025852\) eV), \(V_G=0.6\) V, \(V_D=0.5\) V and \(V_S=0\), the levels are \(\mu_1=-0.100\) and \(\mu_2=-0.600\) eV, and \(U_L=-(0.83333\times0.6+0.1\times0.5)=-0.550000\) eV. The zero-bias charge is \(N_0=0.0049503\) nm\(^{-1}\) and \(N_{\max}=2\times3/0.5=12\) nm\(^{-1}\). Then \(c=-0.55-0.534059\times0.0049503=-0.552644\) eV, and the wide bracket reaches up to \(c+0.534059\times12\approx5.856\) eV. The constants of the proof are \(L=1+6.4087/(4\times0.025852)=62.975\), \(K=6.4087/(12\sqrt3\times0.025852^2)=461.36\) eV\(^{-1}\) and \(1/(2KL)=1.721\times10^{-5}\) eV.

**The iteration.** At \(U_L\) the charge is \(1.626670\) nm\(^{-1}\), so \(F(U_L)=-0.534059\times(1.626670-0.0049503)=-0.8661\) eV and \(G(U_L)=-0.55+0.8661=0.3161\) eV.

| point | \(U\) (eV) | \(F\) (eV) |
|---|---|---|
| \(U_L\) | \(-0.550000000\) | \(-8.661\times10^{-1}\) |
| \(G(U_L)\) | \(+0.316093555\) | \(+8.687\times10^{-1}\) |
| Newton 1 | \(-0.173406316\) | \(+2.588\times10^{-1}\) |
| Newton 2 | \(-0.295847869\) | \(-1.039\times10^{-1}\) |
| Newton 3 | \(-0.267283810\) | \(+3.337\times10^{-3}\) |
| Newton 4 | \(-0.268181079\) | \(-5.313\times10^{-6}\) |
| Newton 5 | \(-0.268179655\) | \(-1.272\times10^{-11}\) |

A sixth step brings the residual to zero within floating-point rounding, below \(\tau=10^{-12}\) eV. The first pass starts from \(U_L\), whose residual is the smaller by a narrow margin. The residual ratios of the first two passes are \(0.2588/0.8661=0.30\) and \(0.1039/0.2588=0.40\), both under one half, so at this bias no bisection occurs and all steps are accepted, long before the error enters the guaranteed radius. The pass bound is \(\lceil\log_2(0.8661\times10^{12})\rceil+\lceil\log_2(62.975\times0.8661\times10^{12})\rceil=40+46=86\), against 6 passes used.

The root is \(U^*=-0.268180\) eV with \(N=0.532646\) nm\(^{-1}\). Self-consistency reads \(0.534059\times(0.5326456-0.0049503)=0.281820\) eV \(=U^*-U_L\): the electrons undo a little over half of the applied shift. In terms of charge, with \(\phi=0.268180\) V, the plates carry \(0.25(-0.331820)+0.03(-0.231820)+0.02(0.268180)=-0.084546\) aF V/nm, which is \(-8.4546\times10^{-11}\) C/m; the program tests this against \(-q(N-N_0)\) computed from the quartic roots. The source level lies \(0.168180\) eV above the shifted band bottom and the drain level \(0.331820\) eV below it, so the drain supplies only \(3.2\times10^{-7}\) nm\(^{-1}\).

At the root \(D=5.11418\) eV\(^{-1}\)nm\(^{-1}\), \(C_Q=0.81938\) aF/nm, \(\rho=0.81938/0.30=2.7313\) and \(F'=3.73127\). The source level sits between the edges at \(0.16213\) and \(0.19749\) eV, where the side valleys fill. The quadratic law can be read off the table with \(e\approx F/F'\). Step 4 has \(e=-5.313\times10^{-6}/3.73127=-1.424\times10^{-6}\) eV and step 5 has \(e'=-1.272\times10^{-11}/3.73127=-3.409\times10^{-12}\) eV, so \(e'/e^2=-1.68\) eV\(^{-1}\), matching \(F''/2F'=-1.6815\) eV\(^{-1}\). The program tests this limit with single Newton steps from two points placed symmetrically about the root, whose average also gives \(-1.6815\) eV\(^{-1}\).

The grid sum and the quartic-root integral agree on \(N=0.532645562\) nm\(^{-1}\) in all printed digits. Coarser grids with \(N_k=32,64,128\) deviate from the quartic-root value by \(2.5\times10^{-3}\), \(2.2\times10^{-5}\) and \(1.7\times10^{-9}\) nm\(^{-1}\). Adding 32 points gains a factor of order \(10^2\) and adding 64 points a factor of order \(10^4\), as expected of an exponential envelope \(e^{-N_kad}\); a power law would gain the same factor at each doubling. The envelope is a bound and not the value of the error: the nearest singularities lie at \(k=\pm k_0\pm id\) with \(k_0\neq0\), so the error also carries an oscillating factor \(\cos(N_kak_0+\text{phase})\), and the ratios need not follow the exponential exactly.

**Current.** The prefactor is \(gq^2/h=77.4809\) µA/V, and times \(kT/q\) it is \(2.00304\) µA. Write \(\ell(E)=\ln(1+e^{(0.168180-E)/0.025852})\) for the source term. The drain term at the band bottom is \(e^{-0.331820/0.025852}\approx3\times10^{-6}\), and the edges at and above \(0.54548\) eV contribute less than that; both are dropped. The exponents at the edges \(0,\ 0.16213,\ 0.19749,\ 0.28839,\ 0.38156\) eV are \(6.5055,\ 0.2340,\ -1.1338,\ -4.6499,\ -8.254\), and the values of \(\ell\) are \(6.50698,\ 0.81699,\ 0.27901,\ 0.00952,\ 0.00026\). Sorting by the sign of \(k\) keeps only the \(k=0\) energies:

\[
I_k=2.00304\times(6.50698+0.00026)=13.034\ \mu\text{A}.
\]

The number \(M\) of right-moving modes at the top exceeds that count by two in the windows \((0.16213,0.19749)\) and \((0.28839,0.38156)\) eV, which adds

\[
2\times2.00304\times\big[(0.81699-0.27901)+(0.00952-0.00026)\big]=2.192\ \mu\text{A}.
\]

The sum is \(15.226\) µA. The program gives \(15.2266\) µA from \(M(E)\), \(15.2266\) µA from the velocity-sorted grid sum and \(15.2265\) µA from the interval formula, the last slightly low as its error analysis predicts. The \(k\)-sorted value is \(13.0342\) µA, 14.4% below the \(M(E)\) value, while its charge passes the same test against the quartic-root \(N\) as the velocity-sorted one.

This difference compares two sorting rules within the model and is not a prediction for a real wire. Suppose the barrier is long and smooth and its potential falls by several tenths of an eV toward the drain, with the bands shifted rigidly. An electron from the first window then has to pass the range from \(0.19749\) to \(0.28839\) eV above the local band bottom, where only one mode exists. Apart from tunneling, at most one of the three modes at the top is transmitted, and nearly all of the extra \(2.192\) µA is lost. Long here means many tens of nanometers; when the drop occurs over about ten nanometers, tunneling through this range is not small. The filling of the side-valley window by the two contacts is likewise an assumption of the model.

**Response.** The gate sensitivity is \(-0.83333/3.73127=-0.22334\) eV/V; at \(V_D=0.05\) V, where the drain fills states as well, \(dU^*/dV_D=-0.33294\) eV/V, more than three times the bare divider value \(-0.1\) eV/V. Both formulas are tested against finite differences of solved roots. At \(V_G=-0.3\) V the swing from the computed currents is \(71.434\) mV/dec, and the limit is \(2.302585\times0.025852/0.83333=71.432\) mV/dec; the excess has the sign derived above.

| \(V_G\) (V) | \(U^*\) (eV) | \(N\) (nm\(^{-1}\)) | \(I\) (µA) |
|---|---|---|---|
| \(-0.2\) | \(+0.11404\) | \(3.05\times10^{-5}\) | \(5.10\times10^{-4}\) |
| \(0.0\) | \(-0.04546\) | \(0.01345\) | \(0.230\) |
| \(0.2\) | \(-0.13833\) | \(0.1516\) | \(3.40\) |
| \(0.4\) | \(-0.21469\) | \(0.3207\) | \(9.35\) |
| \(0.6\) | \(-0.26818\) | \(0.5326\) | \(15.23\) |
| \(0.8\) | \(-0.31403\) | \(0.7589\) | \(21.09\) |

In the first row the channel is depleted, \(N<N_0\), and the root lies below \(U_L=0.16667-0.05=0.11667\) eV by \(0.534059\times(0.0049503-0.0000305)=0.00263\) eV. The first \(0.2\) V of gate swing lowers the barrier by \(0.1595\) eV, near the divider value \(0.1667\) eV; the last lowers it by only \(0.0459\) eV.

**The unguarded iterations.** With \(\rho^*=2.73>1\), substitution at the main bias must end in a two-cycle, and it does, between \(-0.552644\) and \(0.319544\) eV. The upper point is about \(16\,kT\) above \(\mu_1\), so the channel is empty there and the lower point equals \(c\) in all printed digits. At \(V_G=0\), where \(U^*=-0.045462\) eV and \(\rho^*=0.2565\), substitution converges.

At \(20\) K (\(kT=0.001723\) eV), \(V_G=0.2\) V and \(V_D=0\), one has \(\mu=-0.100\) eV, \(c=-0.166667\) eV and \(\rho_c=1.7931>1\). Plain Newton started at \(U_L\) cycles between \(-0.166559\) and \(-0.083427\) eV. The upper point is \(0.016573\) eV, or \(9.6\,kT\), above \(\mu\), and the lower point lies \(1.1\times10^{-4}\) eV above \(c\), on the side given by the formula for \(y'-c\). The square-root law predicts an overshoot of \(0.066667\times0.7931/2.7931=0.0189\) eV, 14% more than the observed one. That law assumes \(N=2(\mu-U)D\). For a cosine band \(E=2t(1-\cos ka)\) at \(T=0\), \(N\propto k\) and \(D\propto1/E'\) with the same factor, so \(N/(2ED)=kE'/2E=(ka/2)\cot(ka/2)<1\): a band that flattens away from the parabola holds less charge for a given \(D\) and gives a shorter step. For the bare cosine the ratio is \(0.991\) at the starting energy; with \(\rho_c\) held at \(1.7931\), this lowers the predicted overshoot only to \(0.0181\) eV. Coupling to the other two orbitals bends the lowest band of the wire further. Evaluating \(N\) and \(D\) at \(T=0\) from that band gives a ratio of \(0.974\) and an overshoot of \(0.0167\) eV, within 1% of the observed one. The safeguarded method solves the same case in 6 passes, 2 of them bisections, and finds \(U^*=-0.105255\) eV.

Reversing the sign of \(U_0\) at \(V_G=-0.24\) V, \(V_D=0\) and 300 K, with \(U_L\) unchanged, produces 3 sign changes of \(F\) on a scan. For \(U_0>0\), 40 devices with random voltages, temperatures, Fermi levels and capacitances were tested for a single sign change of \(F\), slopes between \(1\) and \(L\), the bound \(|U-U^*|\le|F|\), both brackets, the curvature bound, the pass bound, acceptance inside the radius \(1/(2KL)\), the local criterion on \(\rho^*\) for substitution, and agreement with Brent's method. None needed more than 6 passes, a count that describes this sample and is not a bound.

## Numbers as computed

```
a = 0.5 nm, g = 2, bands = 3, Nk = 2048, dk = 0.006136 1/nm
t, e2, t2, t2', e3 = 0.6, 0.75, 0.4, 0.2, 0.5 eV
gamma12, gamma13, gamma23 = 0.05, 0.1, 0.1 eV; raw band bottom = -0.025678 eV
band edges (eV): 0.00000 0.16213 0.19749 0.28839 0.38156 0.54548 1.97006 2.41194 2.94503
M above each edge: 1 3 1 3 2 3 2 1 0
CG, CD, CS = 0.25, 0.03, 0.02 aF/nm; Csum = 0.30 aF/nm
alpha G, D, S = 0.83333, 0.10000, 0.06667
T = 300 K, kT = 0.025852 eV; VG, VD, VS = 0.6, 0.5, 0.0 V
mu1 = EF = -0.100 eV, mu2 = -0.600 eV
U0 = 0.534059 eV nm, UL = -0.550000 eV, g q^2/h = 77.4809 uA/V
N0 = 0.0049503 1/nm, Nmax = 12.0 1/nm, N(UL) = 1.626670 1/nm
wide bracket = [-0.552644, 5.856063] eV
L = 62.975, K = 461.36 1/eV, 1/(2KL) = 1.721e-05 eV
  start    U = -0.550000000000 eV, F = -8.661e-01 eV
  G(UL)    U = +0.316093554839 eV, F = +8.687e-01 eV
  Newton   U = -0.173406316231 eV, F = +2.588e-01 eV
  Newton   U = -0.295847869484 eV, F = -1.039e-01 eV
  Newton   U = -0.267283809820 eV, F = +3.337e-03 eV
  Newton   U = -0.268181078629 eV, F = -5.313e-06 eV
  Newton   U = -0.268179654698 eV, F = -1.272e-11 eV
  Newton   U = -0.268179654695 eV, F = +0.000e+00 eV
passes = 6, bound = 86, tolerance = 1e-12 eV
U* = -0.268179655 eV, mu1-U* = 0.168180 eV, mu2-U* = -0.331820 eV
N = 0.532645562 1/nm, from quartic roots = 0.532645562 1/nm
N source, drain = 0.532645, 3.203e-07 1/nm; U*-UL = 0.281820 eV
error of N at Nk = 32, 64, 128: 2.5e-03 2.2e-05 1.7e-09 1/nm
line charge: capacitors -8.454610e-11 C/m, electrons -8.454610e-11 C/m
D = 5.11418 1/(eV nm), CQ = 0.81938 aF/nm
CQ/Csum = 2.73127, F' = 3.73127
F''/2F' = -1.6815 1/eV, measured e'/e^2 = -1.6815 1/eV
I segments = 15.2265 uA, from M(E) = 15.2266 uA, velocity-sorted = 15.2266 uA
I sorted by sign of k = 13.0342 uA, relative error = -0.1440
dU*/dVG = -0.22334 eV/V; at VD = 0.05 V: dU*/dVD = -0.33294 eV/V
swing at VG = -0.3 V: 71.434 mV/dec, ln10 kT/(q alphaG) = 71.432 mV/dec
fixed-point 2-cycle: -0.552644, 0.319544 eV
VG = 0 V: U* = -0.045462 eV, CQ/Csum = 0.2565, fixed point converges
20 K, VG = 0.2 V, VD = 0 V: kT = 0.001723 eV, c = -0.166667 eV, CQ(c)/Csum = 1.7931
20 K plain Newton 2-cycle: -0.166559, -0.083427 eV
20 K safeguarded: U* = -0.105254697 eV, passes = 6, bisections = 2
U0 -> -U0 at VG = -0.24 V, VD = 0 V: roots found = 3
random devices = 40, most passes = 6
VG = -0.2 V: U* = +0.11404 eV, N = 3.0483e-05 1/nm, I = 5.0953e-04 uA
VG = +0.0 V: U* = -0.04546 eV, N = 1.3447e-02 1/nm, I = 2.2999e-01 uA
VG = +0.2 V: U* = -0.13833 eV, N = 1.5162e-01 1/nm, I = 3.4049e+00 uA
VG = +0.4 V: U* = -0.21469 eV, N = 3.2072e-01 1/nm, I = 9.3485e+00 uA
VG = +0.6 V: U* = -0.26818 eV, N = 5.3265e-01 1/nm, I = 1.5226e+01 uA
VG = +0.8 V: U* = -0.31403 eV, N = 7.5887e-01 1/nm, I = 2.1088e+01 uA
```
